# Quadratic Onset of Phonon-Assisted Absorption at an Indirect Gap: test program

```python
"""Phonon-assisted absorption between parabolic bands in three dimensions.

Result under test, for constant matrix elements and independent particles:
    alpha(E) = (K/E) [n (E-Eg+Ep)_+^2 + (n+1) (E-Eg-Ep)_+^2]
E: photon energy, Eg: indirect gap, Ep: phonon energy, n: Bose occupation,
K: constant, x_+ = max(x, 0). W is the excess energy of one phonon branch.
Energies are in eV and lengths in nm unless a name or comment says SI.
Material parameters are round model values in the rough regime of hafnia.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros
from scipy.stats import norm

e, hbar, m0 = sc.e, sc.hbar, sc.m_e
kinetic = hbar**2 / (2 * m0) / e * 1e18       # hbar^2/(2 m0), eV nm^2

gap, vertical_gap, phonon = 5.70, 6.00, 0.05
temperature = 300.0
electron_axes = np.array([0.5, 1.0, 2.0])     # masses in units of m0
hole_axes = np.array([1.0, 2.0, 4.0])
mass_e = np.prod(electron_axes)**(1 / 3)
mass_h = np.prod(hole_axes)**(1 / 3)
mass_r = mass_e * mass_h / (mass_e + mass_h)
refractive_index, density_si = 2.1, 1.0e4     # density in kg/m^3
optical_energy = 10.0                         # 2 p^2/m0
deformation = 5.0e8                           # eV/cm
photon = 5.80
film_nm = 10.0
detuning = vertical_gap - gap - phonon        # held at emission threshold
occupation = 1 / np.expm1(phonon * e / (sc.k * temperature))


def dos(energy, mass):
    """States per spin, eV^-1 nm^-3."""
    return (mass / kinetic)**1.5 * np.sqrt(energy) / (4 * np.pi**2)


def pair_density(excess):
    """Spin-conserving pair density, eV^-1 nm^-6."""
    w = np.maximum(excess, 0)
    return (mass_e * mass_h)**1.5 / kinetic**3 * w**2 / (64 * np.pi**3)


def branches(energy):
    return ((occupation, energy - gap + phonon),
            (occupation + 1, energy - gap - phonon))


def alpha_cm(energy):
    """Absorption coefficient from the derived formula, cm^-1."""
    omega = energy * e / hbar
    p_squared = m0 * optical_energy * e / 2
    coupling = (deformation * 100 * e)**2 * hbar / (
        2 * density_si * phonon * e / hbar)
    pairs = sum(f * pair_density(w) for f, w in branches(energy)) * 1e54 / e
    front = np.pi * e**2 * p_squared / (
        m0**2 * refractive_index * sc.epsilon_0 * sc.c * omega)
    return front * coupling / (detuning * e)**2 * pairs / 100


# Convolution integral evaluated by quadrature
for w in (0.05, 0.15):
    numeric = 2 * quad(lambda x: dos(x, mass_h) * dos(w - x, mass_e), 0, w)[0]
    assert abs(numeric / pair_density(w) - 1) < 1e-6


# Explicit states in a periodic box, with shifted wavevector grids
def box_energies(masses, length, shift, top=0.17):
    parts = []
    for m, s in zip(masses, shift):
        last = int(np.sqrt(top * m / kinetic) * length / (2 * np.pi)) + 2
        k = 2 * np.pi * (np.arange(-last, last + 1) + s) / length
        parts.append(kinetic * k**2 / m)
    total = (parts[0][:, None, None] + parts[1][None, :, None]
             + parts[2][None, None, :]).ravel()
    return np.sort(total[total < top])


def count_pairs(electrons, holes, limit):
    return int(np.searchsorted(holes, limit - electrons).sum())


def box_alpha_cm(electrons, holes, length):
    """Golden-rule sum over individual pairs; field amplitude is arbitrary."""
    volume = (length * 1e-9)**3
    omega, potential, half = photon * e / hbar, 1e-9, 0.005
    optical = e * potential / (2 * m0) * np.sqrt(m0 * optical_energy * e / 2)
    rate = 0.0
    for factor, w in branches(photon):
        displacement2 = hbar / (2 * density_si * volume * phonon * e / hbar)
        phonon2 = (deformation * 100 * e)**2 * displacement2 * factor
        number = 2 * (count_pairs(electrons, holes, w + half)
                      - count_pairs(electrons, holes, w - half))
        rate += (2 * np.pi / hbar * optical**2 * phonon2 / (detuning * e)**2
                 * number / (2 * half * e))
    field = omega * potential
    intensity = refractive_index * sc.epsilon_0 * sc.c * field**2 / 2
    return photon * e * rate / (volume * intensity) / 100


box_results = {}
for length in (50.0, 70.0):
    el = box_energies(electron_axes, length, (0.31, 0.17, 0.43))
    ho = box_energies(hole_axes, length, (0.12, 0.37, 0.23))
    box_results[length] = box_alpha_cm(el, ho, length)
    assert abs(box_results[length] / alpha_cm(photon) - 1) < 0.03
counted = np.searchsorted(el, 0.15) / length**3
assert abs(counted / quad(lambda x: dos(x, mass_e), 0, 0.15)[0] - 1) < 0.02
indirect_power = np.log(count_pairs(el, ho, 0.15)
                        / count_pairs(el, ho, 0.05)) / np.log(3) - 1
reduced_axes = 1 / (1 / electron_axes + 1 / hole_axes)
vertical = box_energies(reduced_axes, length, (0.31, 0.17, 0.43))
direct_power = np.log(np.searchsorted(vertical, 0.15)
                      / np.searchsorted(vertical, 0.05)) / np.log(3) - 1
assert abs(indirect_power - 2) < 0.03
assert abs(direct_power - 0.5) < 0.05

# Second-order coupling from the avoided crossing of a three-level system
a, b = 0.002, 0.004


def splitting(offset):
    levels = np.linalg.eigvalsh([[0, 0, a], [0, offset, b], [a, b, detuning]])
    return levels[1] - levels[0]


crossing = minimize_scalar(splitting, bounds=(-2e-4, 2e-4), method="bounded",
                           options={"xatol": 1e-10})
assert abs(crossing.fun / (2 * a * b / detuning) - 1) < 0.01

# Phonon factors from a numerically diagonalized oscillator
x = np.linspace(-9, 9, 1801)
step = x[1] - x[0]
levels, states = eigh_tridiagonal(1 / step**2 + x**2 / 2,
                                  -np.ones(x.size - 1) / (2 * step**2),
                                  select="i", select_range=(0, 12))
position = states.T @ (x[:, None] * states)
ratio = phonon * e / (sc.k * temperature)
weights = np.exp(-ratio * (levels - levels[0]))
weights /= weights.sum()
emit = sum(weights[j] * 2 * position[j + 1, j]**2 for j in range(12))
absorb = sum(weights[j] * 2 * position[j - 1, j]**2 for j in range(1, 13))
assert abs(emit - occupation - 1) < 1e-3
assert abs(absorb - occupation) < 1e-3


# Straight-line extrapolation of sqrt(alpha E)
def intercept(energies, signal):
    slope, constant = np.polyfit(energies - gap, np.sqrt(signal), 1)
    return gap - constant / slope


def bracket(energies):
    return sum(f * np.maximum(w, 0)**2 for f, w in branches(energies))


far_energies = gap + np.linspace(50, 60, 21)  # mathematical limit only
far_intercept = gap + phonon / (2 * occupation + 1)
assert abs(intercept(far_energies, bracket(far_energies))
           - far_intercept) < 2e-3


# Coulomb attraction, with the anisotropic masses replaced by isotropic ones
# (mass_e, mass_h): w is excess energy in effective Rydbergs
def coulomb_weight(w):
    n = np.arange(1, 4001)
    bound = np.sum(4 * np.pi / n**3 * np.sqrt(w + 1 / n**2))
    continuum = quad(lambda y: 2 * np.pi / -np.expm1(-2 * np.pi / np.sqrt(y))
                     * np.sqrt(w - y), 0, w, limit=200)[0]
    return bound + continuum


def enhancement(w):
    return coulomb_weight(w) / (np.pi * w**2 / 8)


h, radius, test_w = 0.01, 60.0, 4.0
r = h * np.arange(1, int(radius / h))
pair_levels, u = eigh_tridiagonal(2 / h**2 - 2 / r,
                                  -np.ones(r.size - 1) / h**2,
                                  select="v", select_range=(-2, test_w))
slope_at_zero = u[0] / np.sqrt(h) / (h - h**2)
box_weight = np.sum(np.pi * slope_at_zero**2 * np.sqrt(test_w - pair_levels))
assert abs(box_weight / coulomb_weight(test_w) - 1) < 0.02
assert abs(enhancement(1e6) - 1 - 16 / 3 / 1e3) < 5e-5

hydrogen = sc.value("Rydberg constant times hc in eV")
# At permittivity 4 the effective Bohr radius, about 0.32 nm, is below the
# lattice constant of hafnia, so the hydrogenic model is not valid there.
eps_static, eps_optical = 20.0, 4.0
ryd_static = hydrogen * mass_r / eps_static**2
ryd_optical = hydrogen * mass_r / eps_optical**2
static_05 = enhancement(0.05 / ryd_static)
static_15 = enhancement(0.15 / ryd_static)
optical_05 = enhancement(0.05 / ryd_optical)
coulomb_power = 2 + np.log(static_15 / static_05) / np.log(3)

fit_energies = np.linspace(5.80, 5.90, 21)
ideal_gap = intercept(fit_energies, bracket(fit_energies))
detuning_factor = (detuning / (vertical_gap - fit_energies))**2
detuned_gap = intercept(fit_energies, bracket(fit_energies) * detuning_factor)
coulomb_signal = np.array([
    sum(f * w**2 * enhancement(w / ryd_static) for f, w in branches(energy))
    for energy in fit_energies])
coulomb_gap = intercept(fit_energies, coulomb_signal)

# Nonparabolic bands, E(1+aE) proportional to k^2
bend = 0.3                                    # 1/eV, both bands


def bent_dos(energy):
    return np.sqrt(energy * (1 + bend * energy)) * (1 + 2 * bend * energy)


bent_ratio = quad(lambda y: bent_dos(y) * bent_dos(0.15 - y), 0, 0.15)[0] / (
    np.pi * 0.15**2 / 8)
assert abs(bent_ratio - 1 - 1.25 * 2 * bend * 0.15) < 0.005

# Gaussian spread of the local threshold
spread, w = 0.03, 0.05
smeared = ((w**2 + spread**2) * norm.cdf(w / spread)
           + w * spread * norm.pdf(w / spread))
direct_smear = quad(lambda y: y**2 * norm.pdf(y, w, spread), 0, 0.5,
                    points=[w])[0]
assert abs(smeared / direct_smear - 1) < 1e-6

# Electro-optic energy in a capacitor field, checked on a triangular well;
# isotropic masses (mass_e, mass_h) replace the anisotropic ones
field_mv_cm = 1.0
field = field_mv_cm * 0.1                     # V/nm
field_energy = (field**2 * kinetic / mass_r)**(1 / 3)
dz = 0.005
z = dz * np.arange(1, 2400)
hop = kinetic / mass_r / dz**2
well = eigh_tridiagonal(2 * hop + field * z, -hop * np.ones(z.size - 1),
                        select="i", select_range=(0, 0), eigvals_only=True)[0]
assert abs(well / field_energy + ai_zeros(1)[0][0]) < 1e-3


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Indirect gap", gap, "eV", ".2f")
show("Vertical gap at valence maximum", vertical_gap, "eV", ".2f")
show("Phonon energy", phonon, "eV", ".3f")
show("Temperature", temperature, "K", ".0f")
print("Electron axis masses (m0):", *electron_axes)
print("Hole axis masses (m0):", *hole_axes)
show("Electron density-of-states mass", mass_e, "m0", ".3f")
show("Hole density-of-states mass", mass_h, "m0", ".3f")
show("Reduced mass", mass_r, "m0", ".3f")
show("Refractive index", refractive_index)
show("Mass density", density_si / 1000, "g/cm3")
show("Optical strength 2p^2/m0", optical_energy, "eV")
show("Deformation potential", deformation, "eV/cm", ".1e")
show("Fixed detuning", detuning, "eV", ".3f")
show("Bose occupation n", occupation, "", ".4f")
show("Absorption-branch threshold", gap - phonon, "eV", ".2f")
show("Emission-branch threshold", gap + phonon, "eV", ".2f")
show("Pair density at W=0.05 eV", pair_density(0.05), "eV^-1 nm^-6")
show("Pair density at W=0.15 eV", pair_density(0.15), "eV^-1 nm^-6")
show("Counted indirect spectral exponent", indirect_power, "", ".3f")
show("Counted direct spectral exponent", direct_power, "", ".3f")
for energy in (5.70, 5.76, photon):
    show(f"alpha at {energy:.2f} eV", alpha_cm(energy), "cm^-1", ".3g")
for length, value in box_results.items():
    show(f"Box-sum alpha at 5.80 eV, L={length:.0f} nm", value, "cm^-1", ".3g")
emission_share = (occupation + 1) * 0.05**2 / bracket(photon)
show("Emission-branch share at 5.80 eV", 100 * emission_share, "%", ".1f")
show("Film thickness", film_nm, "nm", ".0f")
show("Single-pass absorbed fraction at 5.80 eV",
     -np.expm1(-alpha_cm(photon) * film_nm * 1e-7), "", ".2e")
show("Far-limit intercept", far_intercept, "eV", ".3f")
show("Fit window start", fit_energies[0], "eV", ".2f")
show("Fit window end", fit_energies[-1], "eV", ".2f")
show("Fitted gap, ideal model", ideal_gap, "eV", ".3f")
show("Fitted gap, varying detuning, parallel bands", detuned_gap, "eV", ".3f")
show("Fitted gap, static-screened Coulomb", coulomb_gap, "eV", ".3f")
show("Detuning factor on alpha at 5.80 eV, parallel bands", detuning_factor[0], "", ".3f")
show("Excess energy for 10% detuning error, parallel bands",
     1000 * detuning * (1 - 1 / np.sqrt(1.1)), "meV", ".1f")
show("Static relative permittivity", eps_static)
show("Optical relative permittivity", eps_optical)
show("Effective Rydberg, static screening", 1000 * ryd_static, "meV", ".1f")
show("Effective Rydberg, optical screening", 1000 * ryd_optical, "meV", ".0f")
show("Coulomb factor, static, W=0.05 eV", static_05, "", ".2f")
show("Coulomb factor, static, W=0.15 eV", static_15, "", ".2f")
show("Coulomb factor, optical, W=0.05 eV (hydrogenic model not valid)", optical_05, "", ".3g")
show("Mean exponent with static Coulomb, W=0.05-0.15 eV",
     coulomb_power, "", ".2f")
show("Nonparabolicity parameter", bend, "eV^-1")
show("Nonparabolic factor at W=0.15 eV", bent_ratio, "", ".3f")
show("Threshold spread", spread, "eV", ".3f")
show("Disorder factor at W=0.05 eV", smeared / w**2, "", ".3f")
show("Capacitor field", field_mv_cm, "MV/cm", ".1f")
show("Electro-optic energy", 1000 * field_energy, "meV", ".1f")
print("checks complete")
```

Output:

```
Indirect gap: 5.70 eV
Vertical gap at valence maximum: 6.00 eV
Phonon energy: 0.050 eV
Temperature: 300 K
Electron axis masses (m0): 0.5 1.0 2.0
Hole axis masses (m0): 1.0 2.0 4.0
Electron density-of-states mass: 1.000 m0
Hole density-of-states mass: 2.000 m0
Reduced mass: 0.667 m0
Refractive index: 2.1
Mass density: 10 g/cm3
Optical strength 2p^2/m0: 10 eV
Deformation potential: 5.0e+08 eV/cm
Fixed detuning: 0.250 eV
Bose occupation n: 0.1690
Absorption-branch threshold: 5.65 eV
Emission-branch threshold: 5.75 eV
Pair density at W=0.05 eV: 0.06443 eV^-1 nm^-6
Pair density at W=0.15 eV: 0.5799 eV^-1 nm^-6
Counted indirect spectral exponent: 2.000
Counted direct spectral exponent: 0.499
alpha at 5.70 eV: 2.77 cm^-1
alpha at 5.76 eV: 14 cm^-1
alpha at 5.80 eV: 43.4 cm^-1
Box-sum alpha at 5.80 eV, L=50 nm: 43.4 cm^-1
Box-sum alpha at 5.80 eV, L=70 nm: 43.4 cm^-1
Emission-branch share at 5.80 eV: 43.5 %
Film thickness: 10 nm
Single-pass absorbed fraction at 5.80 eV: 4.34e-05
Far-limit intercept: 5.737 eV
Fit window start: 5.80 eV
Fit window end: 5.90 eV
Fitted gap, ideal model: 5.727 eV
Fitted gap, varying detuning, parallel bands: 5.781 eV
Fitted gap, static-screened Coulomb: 5.632 eV
Detuning factor on alpha at 5.80 eV, parallel bands: 1.562
Excess energy for 10% detuning error, parallel bands: 11.6 meV
Static relative permittivity: 20
Optical relative permittivity: 4
Effective Rydberg, static screening: 22.7 meV
Effective Rydberg, optical screening: 567 meV
Coulomb factor, static, W=0.05 eV: 21.04
Coulomb factor, static, W=0.15 eV: 6.66
Coulomb factor, optical, W=0.05 eV (hydrogenic model not valid): 4.75e+03
Mean exponent with static Coulomb, W=0.05-0.15 eV: 0.95
Nonparabolicity parameter: 0.3 eV^-1
Nonparabolic factor at W=0.15 eV: 1.116
Threshold spread: 0.030 eV
Disorder factor at W=0.05 eV: 1.355
Capacitor field: 1.0 MV/cm
Electro-optic energy: 83.0 meV
checks complete
```
